# Neighbour triangles and their triple-dipole energy in a face-centred cubic crystal: verification in Python

```python
# Result under test: in an fcc crystal with neighbour distance r, the triangles
# whose three sides all equal r number 8 per molecule, and their Axilrod-Teller
# energy is +11 C9 / r^9 per molecule.
# Triple energy: C9 (1 + 3 cos a cos b cos c) / (r12 r23 r31)^3, a, b, c interior angles.
# C6 = (3/pi) int alpha(iw)^2 dw, C9 = (3/pi) int alpha(iw)^3 dw, alpha = polarizability.
# Atomic units inside; example: methane, time-dependent Hartree-Fock response.
import itertools
import numpy as np
from scipy import constants
from pyscf import gto, scf, ao2mo

BOHR_NM = constants.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
MEV = 1000 * HARTREE_EV
KJMOL_PER_MEV = 1e-3 * constants.e * constants.N_A / 1000


def triple_factor(p, q, s):
    """Axilrod-Teller energy for C9 = 1 and side lengths p, q, s."""
    cosines = ((p**2 + q**2 - s**2) * (q**2 + s**2 - p**2)
               * (s**2 + p**2 - q**2)) / (8 * (p * q * s)**2)
    return (1 + 3 * cosines) / (p * q * s)**3


def dipole_tensor(vec):
    dist = np.linalg.norm(vec)
    return np.eye(3) / dist**3 - 3 * np.outer(vec, vec) / dist**5


# ---- Count triangles in a periodic block of 108 molecules
period = 6
sites = np.array([p for p in itertools.product(range(period), repeat=3)
                  if sum(p) % 2 == 0])
delta = (sites[:, None] - sites[None] + period // 2) % period - period // 2
adjacent = (np.sum(delta**2, axis=2) == 2).astype(int)
neighbours = adjacent.sum(axis=1)
common = (adjacent @ adjacent)[adjacent == 1]
triangles = np.trace(adjacent @ adjacent @ adjacent) / 6 / len(sites)
shell = np.flatnonzero(adjacent[0])
shell_graph = adjacent[np.ix_(shell, shell)]
containing = shell_graph.sum() / 2
tetrahedra = np.trace(shell_graph @ shell_graph @ shell_graph) / 6 / 4
assert np.all(neighbours == 12) and np.all(common == 4)
assert triangles == 8 and containing == 24
assert 4 * tetrahedra == triangles

# ---- Angular law against the zero-point energy of three coupled oscillators
# Oscillators of frequency 1 and polarizability g; the part odd in g has no pair terms.


def zero_point(points, g):
    matrix = np.eye(9)
    for i, j in itertools.permutations(range(3), 2):
        matrix[3*i:3*i+3, 3*j:3*j+3] = g * dipole_tensor(points[i] - points[j])
    return 0.5 * np.sum(np.sqrt(np.linalg.eigvalsh(matrix)))


g = 3e-3
equilateral = np.array([[0, 0, 0], [1, 0, 0], [0.5, np.sqrt(0.75), 0]])
shapes = [equilateral,
          np.array([[0, 0, 0], [1, 0, 0], [0, 1, 0.0]]),
          np.array([[0, 0, 0], [1, 0, 0], [2, 0, 0.0]]),
          np.array([[0, 0, 0], [1.1, 0, 0], [0.3, 1.4, 0]])]
oscillator_factors = []
for pts in shapes:
    odd_energy = (zero_point(pts, g) - zero_point(pts, -g)) / 2
    measured = odd_energy / (9 / 16 * g**3)   # C9 of these oscillators is 9 g^3/16
    sides = [np.linalg.norm(pts[i] - pts[j]) for i, j in ((0, 1), (1, 2), (2, 0))]
    assert abs(measured / triple_factor(*sides) - 1) < 2e-3
    oscillator_factors.append(measured)

# ---- Methane response by time-dependent Hartree-Fock
ch_nm = 0.109
h = ch_nm * 10 / np.sqrt(3)
mol = gto.M(atom=[["C", (0, 0, 0)], ["H", (h, h, h)], ["H", (h, -h, -h)],
                  ["H", (-h, h, -h)], ["H", (-h, -h, h)]],
            basis="aug-cc-pvdz", verbose=0)


def run_hf(field=0.0):
    calc = scf.RHF(mol)
    calc.chkfile = None
    calc.conv_tol = 1e-11
    core = scf.hf.get_hcore(mol) + field * mol.intor("int1e_r")[2]
    calc.get_hcore = lambda *args: core
    calc.kernel()
    assert calc.converged
    return calc


hf = run_hf()
n_occ = mol.nelectron // 2
occ, vir = hf.mo_coeff[:, :n_occ], hf.mo_coeff[:, n_occ:]
n_vir = vir.shape[1]
size = n_occ * n_vir
eri = mol.intor("int2e", aosym="s8")
ovov = ao2mo.kernel(eri, (occ, vir, occ, vir), compact=False).reshape(
    n_occ, n_vir, n_occ, n_vir)
oovv = ao2mo.kernel(eri, (occ, occ, vir, vir), compact=False).reshape(
    n_occ, n_occ, n_vir, n_vir)
gaps = np.diag((hf.mo_energy[None, n_occ:] - hf.mo_energy[:n_occ, None]).ravel())
coulomb = ovov.reshape(size, size)
crossed = ovov.transpose(0, 3, 2, 1).reshape(size, size)
direct = oovv.transpose(0, 2, 1, 3).reshape(size, size)
plus = gaps + 4 * coulomb - direct - crossed
minus_inverse = np.linalg.inv(gaps - direct + crossed)

r_ao = mol.intor("int1e_r")
rr = mol.intor("int1e_rr").reshape(3, 3, mol.nao, mol.nao)
quad_ao = np.array([(2 * rr[2, 2] - rr[0, 0] - rr[1, 1]) / 2,
                    np.sqrt(3) * rr[0, 1], np.sqrt(3) * rr[0, 2],
                    np.sqrt(3) * rr[1, 2],
                    np.sqrt(3) / 2 * (rr[0, 0] - rr[1, 1])])
operators = np.array([(occ.T @ op @ vir).ravel()
                      for op in np.concatenate([r_ao, quad_ao])]).T


def response(freq):
    """Mean dipole and quadrupole polarizabilities at imaginary frequency."""
    solved = np.linalg.solve(plus + freq**2 * minus_inverse, operators)
    diagonal = 4 * np.sum(operators * solved, axis=0)
    return diagonal[:3].mean(), diagonal[3:].mean()


alpha_static, quad_static = response(0.0)
field = 0.001
moments = [-np.einsum("ij,ji", run_hf(f).make_rdm1(), r_ao[2]) for f in (field, -field)]
alpha_field = (moments[0] - moments[1]) / (2 * field)
assert abs(alpha_field / alpha_static - 1) < 2e-3

nodes, weights = np.polynomial.legendre.leggauss(28)
freqs = 0.5 * (1 + nodes) / (1 - nodes)
weights = weights * 2 * 0.5 / (1 - nodes)**2
single_pole = 1 / (1 + (freqs / 0.6)**2)
assert abs(3 / np.pi * weights @ single_pole**3 / (9 / 16 * 0.6) - 1) < 1e-6
alpha, quad = np.array([response(f) for f in freqs]).T
c6 = 3 / np.pi * weights @ alpha**2
c9 = 3 / np.pi * weights @ alpha**3

# ---- Crystal energy from dipole waves with neighbour coupling only
r_nm = 0.42
r = r_nm / BOHR_NM
near = np.array([p for p in itertools.product((-1, 0, 1), repeat=3)
                 if np.dot(p, p) == 2]) / np.sqrt(2)
primitive = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / np.sqrt(2)
steps = np.rint(near @ np.linalg.inv(primitive))
grid = np.array(list(itertools.product(range(8), repeat=3)))
waves = np.cos(2 * np.pi / 8 * grid @ steps.T)
tensors = np.array([dipole_tensor(v) for v in near])
modes = np.linalg.eigvalsh(np.einsum("kn,nab->kab", waves, tensors)) / r**3


def crystal_energy(scale):
    inside = 1 + scale * alpha[:, None, None] * modes[None]
    assert inside.min() > 0
    return weights @ np.log(inside).sum(axis=2).mean(axis=1) / (2 * np.pi)


e_triangle = triple_factor(1, 1, 1) * c9 / r**9
e_three = 11 * c9 / r**9
e_pair = -6 * c6 / r**6
small = 0.03
up, down = crystal_energy(small), crystal_energy(-small)
cubic_part = (up - down) / 2 / small**3
square_part = (up + down) / 2 / small**2
assert abs(cubic_part / e_three - 1) < 1e-3
assert abs(square_part / e_pair - 1) < 1e-3
e_higher = crystal_energy(1.0) - e_pair - e_three

# ---- All triangles of the crystal, and the isosceles groups with two sides r
all_points = np.array([p for p in itertools.product(range(-12, 13), repeat=3)
                       if sum(p) % 2 == 0 and any(p)]) / np.sqrt(2)
all_lengths = np.linalg.norm(all_points, axis=1)


def full_triple_sum(radius):
    keep = all_lengths < radius + 1e-6
    pts, lengths = all_points[keep], all_lengths[keep]
    total = 0.0
    for j in range(len(pts) - 1):
        third = np.linalg.norm(pts[j + 1:] - pts[j], axis=1)
        total += triple_factor(lengths[j], lengths[j + 1:], third).sum()
    return total / 3


sum_6, sum_8 = full_triple_sum(6), full_triple_sum(8)
assert abs(sum_8 - sum_6) < 0.1   # change between the two cutoffs
inside_8 = all_lengths < 8 + 1e-6
pair_sum = 0.5 * (np.sum(all_lengths[inside_8]**-6.0)
                  + 4 * np.pi * np.sqrt(2) / (3 * 8**3))
groups = {}
for v, w in itertools.combinations(near, 2):
    square = int(round(np.sum((v - w)**2)))
    groups[square] = groups.get(square, 0) + 1

# ---- Triple terms with one quadrupole on an equilateral triangle


def third_tensor(v):
    """Third derivatives of 1/|v|."""
    d, one = np.linalg.norm(v), np.eye(3)
    mixed = (np.einsum("a,bc->abc", v, one) + np.einsum("b,ac->abc", v, one)
             + np.einsum("c,ab->abc", v, one))
    return 3 * mixed / d**5 - 15 * np.einsum("a,b,c->abc", v, v, v) / d**7


probe, shift = np.array([0.7, -0.4, 0.9]), 1e-4
for axis in range(3):
    move = shift * np.eye(3)[axis]
    slope = -(dipole_tensor(probe + move) - dipole_tensor(probe - move)) / (2 * shift)
    assert np.allclose(slope, third_tensor(probe)[axis], atol=1e-5)
p1, p2, p3 = equilateral
quad_trace = np.einsum("ab,bcd,acd", dipole_tensor(p2 - p1),
                       third_tensor(p3 - p2), third_tensor(p3 - p1)) / 6
angle = np.pi / 3
known_trace = 3 / 16 * (9 * np.cos(angle) - 25 * np.cos(3 * angle)
                        + 6 * (3 + 5 * np.cos(2 * angle)))
assert abs(quad_trace - known_trace) < 1e-10
e_quad = triangles * 3 * quad_trace * (weights @ (alpha**2 * quad)) / np.pi / r**11

# ---- Report
print(f"Neighbours per molecule: {neighbours[0]}")
print(f"Common neighbours of a neighbour pair: {common[0]}")
print(f"Equilateral triangles containing one molecule: {containing:.0f}")
print(f"Equilateral triangles per molecule: {triangles:.0f}")
print(f"Tetrahedra of mutual neighbours per molecule: {tetrahedra:.0f}")
print(f"Equilateral factor, angular law: {triple_factor(1, 1, 1):.4f}")
print(f"Equilateral factor, coupled oscillators: {oscillator_factors[0]:.4f}")
print(f"Cubic part of crystal energy / (C9/r^9): {cubic_part * r**9 / c9:.4f}")
print(f"Square part of crystal energy / (C6/r^6): {square_part * r**6 / c6:.4f}")
print(f"C-H length (rough input): {ch_nm:.3f} nm")
print(f"Neighbour distance r (rough input): {r_nm:.2f} nm = {r:.4f} bohr")
print(f"Static polarizability, response: {alpha_static:.3f} bohr^3")
print(f"Static polarizability, finite field: {alpha_field:.3f} bohr^3")
print(f"Static quadrupole polarizability: {quad_static:.1f} bohr^5")
print(f"C6: {c6:.1f} hartree bohr^6")
print(f"C9: {c9:.0f} hartree bohr^9 = {c9 * HARTREE_EV * BOHR_NM**9:.3e} eV nm^9")
print(f"Energy of one equilateral triangle: {e_triangle * MEV:.4f} meV")
print(f"11 C9/r^9 per molecule: {e_three * MEV:.3f} meV"
      f" = {e_three * MEV * KJMOL_PER_MEV:.3f} kJ/mol")
print(f"Neighbour pair energy -6 C6/r^6: {e_pair * MEV:.2f} meV")
print(f"Triple / pair size, neighbours only: {100 * e_three / -e_pair:.2f} %")
for square, number in sorted(groups.items()):
    count = number / 3 if square == 1 else number
    part = count * triple_factor(1, 1, np.sqrt(square))
    print(f"Sides r, r, sqrt({square}) r: {count:.0f} per molecule,"
          f" sum {part:+.4f} C9/r^9")
print(f"All triangles, cutoff 6 r: {sum_6:.3f} C9/r^9")
print(f"All triangles, cutoff 8 r: {sum_8:.3f} C9/r^9")
print(f"Share of the equilateral neighbour triangles: {100 * 11 / sum_8:.1f} %")
print(f"Triangle energy within the larger cutoff: {sum_8 * c9 / r**9 * MEV:.2f} meV")
print(f"All-pair coefficient: {pair_sum:.3f} C6/r^6")
print(f"All-pair C6 energy: {-pair_sum * c6 / r**6 * MEV:.2f} meV")
print(f"Triple-dipole (larger cutoff) / pair-dipole energy: {100 * sum_8 * c9 / (pair_sum * c6 * r**3):.2f} %")
print(f"One-quadrupole triple energy, same triangles: {e_quad * MEV:.2f} meV")
print(f"One-quadrupole energy / (11 C9/r^9): {e_quad / e_three:.3f}")
print(f"Fourth and higher dipole orders, neighbours: {e_higher * MEV:.2f} meV")
print(f"Rise of 11 C9/r^9 for 1% shorter r: {100 * (0.99**-9 - 1):.2f} %")
print("OK")
```

Output:

```
Neighbours per molecule: 12
Common neighbours of a neighbour pair: 4
Equilateral triangles containing one molecule: 24
Equilateral triangles per molecule: 8
Tetrahedra of mutual neighbours per molecule: 2
Equilateral factor, angular law: 1.3750
Equilateral factor, coupled oscillators: 1.3751
Cubic part of crystal energy / (C9/r^9): 11.0004
Square part of crystal energy / (C6/r^6): -6.0001
C-H length (rough input): 0.109 nm
Neighbour distance r (rough input): 0.42 nm = 7.9368 bohr
Static polarizability, response: 16.019 bohr^3
Static polarizability, finite field: 16.019 bohr^3
Static quadrupole polarizability: 111.0 bohr^5
C6: 117.7 hartree bohr^6
C9: 1381 hartree bohr^9 = 1.223e-07 eV nm^9
Energy of one equilateral triangle: 0.4134 meV
11 C9/r^9 per molecule: 3.307 meV = 0.319 kJ/mol
Neighbour pair energy -6 C6/r^6: -76.88 meV
Triple / pair size, neighbours only: 4.30 %
Sides r, r, sqrt(1) r: 8 per molecule, sum +11.0000 C9/r^9
Sides r, r, sqrt(2) r: 12 per molecule, sum +4.2426 C9/r^9
Sides r, r, sqrt(3) r: 24 per molecule, sum -0.5774 C9/r^9
Sides r, r, sqrt(4) r: 6 per molecule, sum -1.5000 C9/r^9
All triangles, cutoff 6 r: 19.126 C9/r^9
All triangles, cutoff 8 r: 19.159 C9/r^9
Share of the equilateral neighbour triangles: 57.4 %
Triangle energy within the larger cutoff: 5.76 meV
All-pair coefficient: 7.227 C6/r^6
All-pair C6 energy: -92.60 meV
Triple-dipole (larger cutoff) / pair-dipole energy: 6.22 %
One-quadrupole triple energy, same triangles: 1.66 meV
One-quadrupole energy / (11 C9/r^9): 0.502
Fourth and higher dipole orders, neighbours: -0.99 meV
Rise of 11 C9/r^9 for 1% shorter r: 9.47 %
OK
```
